# Appendix: Fragment attraction and the quadratic barrier for concerted electron capture and bond cleavage

## 1. The quadratic barrier and its premises

A diaryliodonium cation that captures an electron and loses an aryl group in the same step reacts as

$$\mathrm{Ar_2I^+ + e^- \rightarrow ArI + Ar^\bullet}.$$

The electron starts on a thermalised donor site in the resist, and the counterion is a spectator. Energies are per molecule. The barrier $G^*$ is measured from the relaxed reactants, and the reaction free energy $\Delta G^0$ is that of the fully separated, relaxed products minus that of the reactants. A negative $\Delta G^0$ therefore means a downhill reaction.

Two coordinates describe the step. The first is the elongation $x$ of the breaking C–I bond from its length in the cation, used in the form

$$y = 1-e^{-\beta x},$$

where $\beta$ is the Morse range parameter. Thus $y=0$ is the intact bond and $y\to1$ is complete separation. The second is a solvent coordinate $X$, equal to 0 when the surroundings are relaxed around the reactants and to 1 when they are relaxed around the products. The surroundings respond linearly, with reorganisation energy $\lambda$.

The reactant bond follows a Morse curve of depth $D$, the energy for homolytic cleavage of the cation into $\mathrm{ArI^{\bullet+}}$ and $\mathrm{Ar^\bullet}$:

$$G_R = D\,y^2+\lambda X^2. \tag{1}$$

Expanding the Morse term gives $D-2De^{-\beta x}+De^{-2\beta x}$. The Savéant model assigns the last, repulsive part to the product state and gives that state no attraction:

$$G_P^{(0)} = \Delta G^0 + D(1-y)^2+\lambda(1-X)^2. \tag{2}$$

All other free-energy contributions are constant on each surface and are contained in $\Delta G^0$. The electronic coupling is taken as small enough that the barrier is the lowest point at which the two surfaces cross. With $\Lambda=D+\lambda$, that point gives

$$G_0^*=\frac{\Lambda}{4}\left(1+\frac{\Delta G^0}{\Lambda}\right)^2. \tag{3}$$

Equation (3) is the case without attraction of the derivation in Section 3.

## 2. Where the assumption enters

The assumption examined here is that ArI and the aryl radical do not attract each other. It enters at equation (2), where the product curve falls monotonically as the bond lengthens.

To drop it, keep the repulsive wall and the range parameter, and let the fragments attract with a well of depth $D_p$, where $0\le D_p<D$. Define

$$s=\sqrt{D_p/D}.$$

The product surface becomes

$$G_P=\Delta G^0+D(1-y)^2-2sD(1-y)+\lambda(1-X)^2. \tag{4}$$

Completing the square in $y$ gives

$$G_P=\Delta G^0-D_p+D(1-s-y)^2+\lambda(1-X)^2. \tag{5}$$

The well minimum lies at $y=1-s$, and its depth below the separated fragments is $D_p$. The reference for $\Delta G^0$ is unchanged, because the added term vanishes as $y\to1$.

## 3. The barrier with attraction

The barrier is the minimum of $G_R$ subject to $G_R=G_P$. Introduce a multiplier $\alpha$ and make

$$F=(1-\alpha)G_R+\alpha G_P \tag{6}$$

stationary in $y$, $X$ and $\alpha$. The conditions for $y$ and $X$ are

$$(1-\alpha)y=\alpha(1-s-y),\qquad (1-\alpha)X=\alpha(1-X),$$

so that $y=\alpha(1-s)$ and $X=\alpha$. Define

$$\Lambda_s=D(1-s)^2+\lambda .$$

At the stationary point,

$$G_R=\alpha^2\Lambda_s,\qquad G_P=\Delta G^0-D_p+(1-\alpha)^2\Lambda_s.$$

Equating them gives

$$\alpha=\frac12\left(1+\frac{\Delta G^0-D_p}{\Lambda_s}\right),\qquad G^*=\Lambda_s\alpha^2. \tag{7}$$

The difference $G_P-G_R$ is linear in $y$ and $X$, while $G_R$ is a convex quadratic function of them. The stationary point is therefore the minimum on the crossing line. For $0<\alpha<1$ it lies between the intact bond and the product well. Setting $s=0$ recovers equation (3), with

$$\alpha_0=\frac12\left(1+\frac{\Delta G^0}{\Lambda}\right),\qquad G_0^*=\Lambda\alpha_0^2.$$

The terms in $D_p$ cancel in the sum $\Lambda_s+\Delta G^0-D_p$, which leaves a compact form:

$$G^*=\frac{\left(\alpha_0\Lambda-\sqrt{DD_p}\right)^2}{\Lambda-2\sqrt{DD_p}+D_p}. \tag{8}$$

## 4. The first correction

Because $F$ is stationary in $y$, $X$ and $\alpha$, the change of the barrier with $s$ comes from the explicit dependence of $G_P$ on $s$ in equation (4):

$$\frac{dG^*}{ds}=\alpha\,\frac{\partial G_P}{\partial s}=-2D\alpha(1-y).$$

At $s=0$ the crossing has $y=\alpha=\alpha_0$. Multiplication by $s$, with $Ds=\sqrt{DD_p}$, gives the first correction:

$$\boxed{\;\delta G^*_1=-2\alpha_0(1-\alpha_0)\sqrt{DD_p}
=-\frac12\sqrt{DD_p}\left[1-\left(\frac{\Delta G^0}{\Lambda}\right)^2\right]\;} \tag{9}$$

For $0<\alpha_0<1$ the correction is negative: attraction lowers the barrier. It varies as the square root of the well depth, so a fourfold deeper well doubles it.

The square root has a direct origin. At the unperturbed crossing, the attractive term in equation (4) is $-2(1-\alpha_0)\sqrt{DD_p}$. The barrier receives the fraction $\alpha_0$ of this shift. The well depth $D_p$ is instead the net energy at the minimum, where part of the attraction is cancelled by repulsion.

Expansion of equation (8) to the next order gives

$$\delta G^*_2=D_p\left[\frac{D}{\Lambda}(1-2\alpha_0)^2-\alpha_0^2\right]. \tag{10}$$

This term is linear in $D_p$. The choice of reference state also enters at this order. If the free energy of the bound pair, $\Delta G^0-D_p$, is held fixed instead of $\Delta G^0$, then $\Delta G^0$ rises by $D_p$. Since $\partial G_0^*/\partial\Delta G^0=\alpha_0$, the barrier gains $\alpha_0D_p$ at this order, and equation (9) keeps its form.

## 5. Size for a model carbon–iodine cleavage

Consider a model diaryliodonium cation with assumed parameters: bond energy $D$ = 2.5 eV, reorganisation energy $\lambda$ = 0.8 eV, reaction free energy $\Delta G^0$ = −1.0 eV and fragment well depth $D_p$ = 40 meV. The results below belong to this model. The temperature is 300 K.

Without attraction, $\Lambda$ = 3.30 eV and $\alpha_0$ = 0.348. Equation (3) gives a barrier of 0.401 eV. The ratio of well depth to bond energy is 0.0160, but its square root is $s$ = 0.126.

The first correction from equation (9) is −0.144 eV, which is 35.8 percent of the uncorrected barrier in magnitude. The full expression (8) gives $G^*$ = 0.257 eV, a change of −0.144 eV. The first correction thus reproduces the full change to within 0.28 percent in this model.

The attractive term at the unperturbed crossing has magnitude 0.412 eV, or 10.3 times $D_p$. The crossing lies at $\beta x=-\ln(1-\alpha_0)$ = 0.428, whereas the well minimum lies at $\beta x=-\ln s$ = 2.07. The barrier therefore samples the attraction at a shorter bond length than the well minimum does.

Two further assumed well depths show the scaling, with the other parameters unchanged:

| $D_p$ / meV | First correction / eV | Full change / eV | Full barrier / eV |
|---:|---:|---:|---:|
| 10 | -0.072 | -0.072 | 0.329 |
| 40 | -0.144 | -0.144 | 0.257 |
| 90 | -0.215 | -0.214 | 0.187 |

If the rate constant is $k=A\exp(-G^*/k_BT)$ and the prefactor $A$ is the same with and without attraction, the full change for $D_p$ = 40 meV multiplies the rate constant by 263.

Equation (8) also gives the well depth at which the barrier vanishes:

$$D_p^{\mathrm{van}}=\frac{(\alpha_0\Lambda)^2}{D}.$$

It is 0.529 eV here, larger than each well depth in the table. At this depth $\alpha=0$, which is the end of the range in which the crossing lies between the intact bond and the product well.

## 6. Consequence for an inferred bond energy

Suppose that $\lambda$, $\Delta G^0$ and the barrier $G^*$ are known, and that equation (3) is used to infer the bond energy although the fragments attract. The inferred sum $\Lambda_a=D_a+\lambda$ satisfies

$$(\Lambda_a+\Delta G^0)^2=4\Lambda_aG^*.$$

For $\Delta G^0<0$ and $G^*>0$, the product of the two roots is $(\Delta G^0)^2$. The larger root is the one with $\Lambda_a>-\Delta G^0$, as a positive $\alpha_0$ requires:

$$\Lambda_a=2G^*-\Delta G^0+2\sqrt{G^*(G^*-\Delta G^0)}. \tag{11}$$

To first order the result follows without solving for the root. Equation (3) gives $\partial G_0^*/\partial D=\alpha_0(1-\alpha_0)$, so equation (9) has the same effect on the barrier as the replacement

$$D\;\rightarrow\;D-2\sqrt{DD_p}. \tag{12}$$

For the model cation with $D_p$ = 40 meV, equation (12) gives an apparent bond energy of 1.87 eV, and equation (11) gives 1.85 eV. The bond energy put into the model was 2.5 eV. Neglected attraction between the fragments thus appears as a weaker C–I bond, with an error in $D$ that exceeds the well depth itself by a factor of 16.3.